# Inlet flow and residence time in a pumped CVD reactor: a comment: verification in Python

```python
# Result under test: in a flow reactor with fixed temperatures and a constant
# effective pumping speed S, pressure is proportional to molar flow and the mean
# residence time is tau = V*T_pump/(S*T_gas), whatever the flow. If the pressure
# is held instead, tau is inversely proportional to flow.
# V: gas volume; T_gas: chamber gas temperature; T_pump: gas temperature at which
# S is stated; flow: mol/s; tau = (moles in chamber)/(molar flow).
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

R = const.R
torr = const.torr
sccm = const.atm * 1e-6 / (R * const.zero_Celsius) / 60.0   # mol/s

# Chosen round parameters
volume, length = 0.050, 1.0
T_gas, T_pump = 900.0, 300.0
speed = 0.020
flow_low, flow_high = 500 * sccm, 1000 * sccm
molar_mass = 0.028
visc_cold, visc_hot = 1.8e-5, 4.0e-5
prandtl, schmidt, nusselt = 0.7, 0.7, 3.66
precursor_fraction, loss_rate = 0.02, 0.2
line_length, wide_line, narrow_line = 2.0, 0.10, 0.025
base_pressure = 1e-3 * torr
rolloff = -0.1
area = volume / length
diameter = np.sqrt(4 * area / np.pi)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def evolve(flow, start, duration, hold_pressure=False):
    """Integrate total moles, precursor moles, tagged fraction and its integral."""
    def rhs(t, y):
        total, precursor, tagged, stay = y
        pressure = total * R * T_gas / volume
        out = flow if hold_pressure else pressure * speed / (R * T_pump)
        return [flow - out,
                precursor_fraction * flow - out * precursor / total
                - loss_rate * precursor,
                -out / total * tagged,
                tagged]
    sol = solve_ivp(rhs, (0, duration), start, method="DOP853",
                    rtol=1e-10, atol=1e-14)
    assert sol.success
    return sol.y[:, -1]


def steady(flow, start_moles, hold_pressure=False):
    """Return pressure, measured mean stay, precursor conversion and moles."""
    settled = evolve(flow, [start_moles, 0, 0, 0], 40.0, hold_pressure)
    tagged = evolve(flow, [settled[0], settled[1], 1, 0], 40.0, hold_pressure)
    conversion = loss_rate * settled[1] / (precursor_fraction * flow)
    return settled[0] * R * T_gas / volume, tagged[3], conversion, settled[0]


# Mole balances of a well-mixed chamber integrated in time, against the derived
# formulas; the conversions below hold for this mixing
tau_formula = volume * T_pump / (speed * T_gas)
p_low, tau_low, conv_low, moles_low = steady(flow_low, 1e-4)
p_high, tau_high, conv_high, moles_high = steady(flow_high, moles_low)
p_held, tau_held, conv_held, _ = steady(flow_high, moles_low, True)
assert close(p_low, flow_low * R * T_pump / speed, 1e-6)
assert close(p_high / p_low, flow_high / flow_low, 1e-6)
assert close(tau_low, tau_formula, 1e-6)
assert close(tau_high, tau_formula, 1e-6)
assert close(p_held, p_low, 1e-6)
assert close(tau_held, tau_formula * flow_low / flow_high, 1e-6)
for tau, conv in ((tau_low, conv_low), (tau_high, conv_high),
                  (tau_held, conv_held)):
    assert close(conv, loss_rate * tau / (1 + loss_rate * tau), 1e-6)
use_fixed = flow_high * conv_high / (flow_low * conv_low)
use_held = flow_high * conv_held / (flow_low * conv_low)

# Pressure response one residence time after the flow step
after_tau = evolve(flow_high, [moles_low, 0, 0, 0], tau_formula)[0]
step_fraction = (after_tau - moles_low) / (moles_high - moles_low)
assert close(step_fraction, 1 - np.exp(-1), 1e-6)


# Tracer pulse in a one-dimensional chamber with axial diffusion, closed ends
def tracer_moments(velocity, diffusivity, cells=400):
    h = length / cells
    drain = np.zeros((cells, cells))
    for i in range(cells - 1):
        from_left = velocity / (2 * h) + diffusivity / h**2
        from_right = velocity / (2 * h) - diffusivity / h**2
        drain[i, i] += from_left
        drain[i, i + 1] += from_right
        drain[i + 1, i] -= from_left
        drain[i + 1, i + 1] -= from_right
    drain[-1, -1] += velocity / h
    pulse = np.zeros(cells)
    pulse[0] = 1.0
    first = np.linalg.solve(drain, pulse)
    second = np.linalg.solve(drain, first)
    third = np.linalg.solve(drain, second)
    exit_rate = velocity / h
    mean = exit_rate * second[-1]
    variance = 2 * exit_rate * third[-1] - mean**2
    return mean, np.sqrt(variance) / mean


peclet, spread, velocities, tracer_means = [], [], [], []
for flow, pressure in ((flow_low, p_low), (flow_high, p_high)):
    velocity = flow * R * T_gas / (pressure * area)
    density = pressure * molar_mass / (R * T_gas)
    diffusivity = visc_hot / (density * schmidt)
    pe = velocity * length / diffusivity
    mean, relative = tracer_moments(velocity, diffusivity)
    assert close(mean, tau_formula, 1e-5)
    expected = np.sqrt(2 / pe - 2 * (1 - np.exp(-pe)) / pe**2)
    assert close(relative, expected, 0.01)   # finite cell width
    peclet.append(pe)
    spread.append(relative)
    velocities.append(velocity)
    tracer_means.append(mean)
assert close(velocities[0], velocities[1], 1e-6)


# Viscous pump line: chamber pressure for a given flow
def line_pressure(flow, bore):
    end = flow * R * T_pump / speed
    rise = 256 * visc_cold * line_length * flow * R * T_pump / (np.pi * bore**4)
    return np.sqrt(end**2 + rise)


def line_tau(flow, bore):
    return line_pressure(flow, bore) * volume / (flow * R * T_gas)


for bore in (wide_line, narrow_line):
    for flow in (flow_low, flow_high):
        def gradient(x, p):
            volume_flow = flow * R * T_pump / p
            return -128 * visc_cold * volume_flow / (np.pi * bore**4)
        sol = solve_ivp(gradient, (0, line_length), [line_pressure(flow, bore)],
                        rtol=1e-10, atol=1e-10)
        assert close(sol.y[0, -1], flow * R * T_pump / speed, 1e-6)


# General rule: dln(tau)/dln(flow) = -s/(1+s), with s = dln(S)/dln(p)
def line_speed(pressure):
    flow = brentq(lambda f: line_pressure(f, narrow_line) - pressure,
                  1e-8, 1e-1, xtol=1e-17, rtol=1e-14)
    return flow * R * T_pump / pressure


step = 1e-3
p_mid = line_pressure(flow_low, narrow_line)
s_line = np.log(line_speed(p_mid * np.exp(step))
                / line_speed(p_mid * np.exp(-step))) / (2 * step)
slope_line = np.log(line_tau(flow_low * np.exp(step), narrow_line)
                    / line_tau(flow_low * np.exp(-step), narrow_line)) / (2 * step)
assert close(slope_line, -s_line / (1 + s_line), 1e-4)


def power_tau(flow, s):
    pressure = brentq(lambda p: p * speed * (p / p_low)**s - flow * R * T_pump,
                      1e-3 * p_low, 1e3 * p_low, xtol=1e-11, rtol=1e-13)
    return pressure * volume / (flow * R * T_gas)


for s in (rolloff, 0.0, 1.0, 20.0):
    ratio = power_tau(flow_high, s) / power_tau(flow_low, s)
    assert close(ratio, (flow_high / flow_low)**(-s / (1 + s)), 1e-6)
rolloff_change = power_tau(flow_high, rolloff) / power_tau(flow_low, rolloff) - 1


# Cool inlet zone: rough estimate of the extra gas inventory relative to a
# uniformly hot chamber, with a constant developed-flow Nusselt number and no
# axial conduction; the inventory itself depends strongly on the inlet condition
def cool_zone(flow):
    heat_length = flow * molar_mass * prandtl / (np.pi * nusselt * visc_hot)
    a = 1 - T_pump / T_gas

    def excess(x):
        temperature = T_gas - (T_gas - T_pump) * np.exp(-x / heat_length)
        return T_gas / temperature - 1
    split = min(10 * heat_length, length)
    total = quad(excess, 0, split)[0] + quad(excess, split, length)[0]
    formula = heat_length * np.log((1 - a * np.exp(-length / heat_length)) / (1 - a))
    assert close(total, formula, 1e-6)
    return heat_length, total / length


heat_low, cool_low = cool_zone(flow_low)
heat_high, cool_high = cool_zone(flow_high)
cool_change = (1 + cool_high) / (1 + cool_low) - 1

# Other neglected effects
wide_change = line_tau(flow_high, wide_line) / line_tau(flow_low, wide_line) - 1
narrow_change = line_tau(flow_high, narrow_line) / line_tau(flow_low, narrow_line) - 1
base_change = (1 + base_pressure / p_high) / (1 + base_pressure / p_low) - 1
free_path = visc_cold / p_low * np.sqrt(np.pi * R * T_pump / (2 * molar_mass))
chamber_drop = (128 * visc_hot * length * velocities[0] * area
                / (np.pi * diameter**4) / p_low)
extra_moles = precursor_fraction * conv_low   # one extra gas mole per mole reacted

print(f"Chamber volume: {volume*1e3:.0f} L; length: {length:.1f} m")
print(f"Chamber diameter: {diameter*100:.1f} cm")
print(f"Gas temperature: {T_gas:.0f} K; pump side: {T_pump:.0f} K")
print(f"Effective pumping speed: {speed*1e3:.0f} L/s")
print(f"1 sccm: {sccm:.4e} mol/s")
print(f"Low flow: {flow_low/sccm:.0f} sccm = {flow_low:.3e} mol/s")
print(f"High flow: {flow_high/sccm:.0f} sccm = {flow_high:.3e} mol/s")
print(f"Pressure, low flow: {p_low/torr:.3f} Torr = {p_low:.2f} Pa")
print(f"Pressure, high flow, fixed speed: {p_high/torr:.3f} Torr = {p_high:.2f} Pa")
print(f"Moles in chamber, low flow: {moles_low:.3e} mol")
print(f"Moles in chamber, high flow, fixed speed: {moles_high:.3e} mol")
print(f"Residence time from formula: {tau_formula:.4f} s")
print(f"Measured stay, low flow: {tau_low:.4f} s")
print(f"Measured stay, high flow, fixed speed: {tau_high:.4f} s")
print(f"Measured stay, high flow, held pressure: {tau_held:.4f} s")
print(f"Speed needed to hold pressure: {flow_high*R*T_pump/p_held*1e3:.1f} L/s")
print(f"Gas velocity, low and high flow: {velocities[0]:.3f}, {velocities[1]:.3f} m/s")
print(f"Pressure step done after one tau: {step_fraction*100:.1f} %")
print(f"Precursor fraction: {precursor_fraction*100:.0f} %; k: {loss_rate:.1f} 1/s")
print(f"Conversion, low flow: {conv_low*100:.2f} %")
print(f"Conversion, high flow, fixed speed: {conv_high*100:.2f} %")
print(f"Conversion, high flow, held pressure: {conv_held*100:.2f} %")
print(f"Consumption ratio high/low, fixed speed: {use_fixed:.3f}")
print(f"Consumption ratio high/low, held pressure: {use_held:.3f}")
print(f"Carrier molar mass: {molar_mass*1e3:.0f} g/mol")
print(f"Viscosity, cold and hot: {visc_cold:.1e}, {visc_hot:.1e} Pa s")
print(f"Prandtl, Schmidt, Nusselt: {prandtl}, {schmidt}, {nusselt}")
print(f"Peclet number, low and high flow: {peclet[0]:.2f}, {peclet[1]:.2f}")
print(f"Tracer mean, low and high: {tracer_means[0]:.4f}, {tracer_means[1]:.4f} s")
print(f"Tracer spread/mean, low and high: {spread[0]:.3f}, {spread[1]:.3f}")
print(f"Pump line length: {line_length:.1f} m")
print(f"Line bores: {wide_line*100:.1f} and {narrow_line*100:.1f} cm")
for name, bore in (("Wide", wide_line), ("Narrow", narrow_line)):
    for label, flow in (("low", flow_low), ("high", flow_high)):
        print(f"{name} line, {label} flow: p = {line_pressure(flow, bore)/torr:.3f} Torr,"
              f" tau = {line_tau(flow, bore):.4f} s")
print(f"Narrow line, low flow: s = {s_line:.3f}, dln tau/dln flow = {slope_line:.3f}")
print("Changes of tau when the flow is doubled:")
print(f"  wide line: {wide_change*100:+.2f} %")
print(f"  narrow line: {narrow_change*100:+.1f} %")
print(f"  speed roll-off, s = {rolloff:.1f}: {rolloff_change*100:+.1f} %")
print(f"  base pressure {base_pressure/torr*1e3:.0f} mTorr: {base_change*100:+.2f} %")
print(f"  cool inlet zone: {cool_change*100:+.1f} %")
print(f"Heating length, low and high: {heat_low*100:.1f}, {heat_high*100:.1f} cm")
print(f"Cool-zone extra gas, low and high: {cool_low*100:.1f}, {cool_high*100:.1f} %")
print(f"Mean free path, pump side, low flow: {free_path*1e3:.3f} mm")
print(f"Slip correction to flow at pump end of line, wide: {8*free_path/wide_line*100:.1f} %")
print(f"Slip correction to flow at pump end of line, narrow: {8*free_path/narrow_line*100:.1f} %")
print(f"Pressure drop along empty chamber: {chamber_drop*100:.3f} % of p")
print(f"Extra moles from reaction: {extra_moles*100:.2f} % of flow")
print("verified")
```

It prints:

```
Chamber volume: 50 L; length: 1.0 m
Chamber diameter: 25.2 cm
Gas temperature: 900 K; pump side: 300 K
Effective pumping speed: 20 L/s
1 sccm: 7.4358e-07 mol/s
Low flow: 500 sccm = 3.718e-04 mol/s
High flow: 1000 sccm = 7.436e-04 mol/s
Pressure, low flow: 0.348 Torr = 46.37 Pa
Pressure, high flow, fixed speed: 0.696 Torr = 92.74 Pa
Moles in chamber, low flow: 3.098e-04 mol
Moles in chamber, high flow, fixed speed: 6.197e-04 mol
Residence time from formula: 0.8333 s
Measured stay, low flow: 0.8333 s
Measured stay, high flow, fixed speed: 0.8333 s
Measured stay, high flow, held pressure: 0.4167 s
Speed needed to hold pressure: 40.0 L/s
Gas velocity, low and high flow: 1.200, 1.200 m/s
Pressure step done after one tau: 63.2 %
Precursor fraction: 2 %; k: 0.2 1/s
Conversion, low flow: 14.29 %
Conversion, high flow, fixed speed: 14.29 %
Conversion, high flow, held pressure: 7.69 %
Consumption ratio high/low, fixed speed: 2.000
Consumption ratio high/low, held pressure: 1.077
Carrier molar mass: 28 g/mol
Viscosity, cold and hot: 1.8e-05, 4.0e-05 Pa s
Prandtl, Schmidt, Nusselt: 0.7, 0.7, 3.66
Peclet number, low and high flow: 3.64, 7.29
Tracer mean, low and high: 0.8333, 0.8333 s
Tracer spread/mean, low and high: 0.634, 0.487
Pump line length: 2.0 m
Line bores: 10.0 and 2.5 cm
Wide line, low flow: p = 0.350 Torr, tau = 0.8386 s
Wide line, high flow: p = 0.698 Torr, tau = 0.8360 s
Narrow line, low flow: p = 0.716 Torr, tau = 1.7158 s
Narrow line, high flow: p = 1.126 Torr, tau = 1.3488 s
Narrow line, low flow: s = 0.618, dln tau/dln flow = -0.382
Changes of tau when the flow is doubled:
  wide line: -0.31 %
  narrow line: -21.4 %
  speed roll-off, s = -0.1: +8.0 %
  base pressure 1 mTorr: -0.14 %
  cool inlet zone: +1.7 %
Heating length, low and high: 1.6, 3.2 cm
Cool-zone extra gas, low and high: 1.7, 3.5 %
Mean free path, pump side, low flow: 0.145 mm
Slip correction to flow at pump end of line, wide: 1.2 %
Slip correction to flow at pump end of line, narrow: 4.6 %
Pressure drop along empty chamber: 0.052 % of p
Extra moles from reaction: 0.29 % of flow
verified
```
